**Direct one-phonon relaxation of a donor spin**

The program tests \(1/T_1=F(\mu_BB)^2\omega_0^3\,[1/v_l^5+3/(2v_t^5)]\coth(x/2)/(60\pi\rho\hbar)\), which becomes proportional to \(B^4T\) for \(x=\hbar\omega_0/k_BT\ll1\). Here \(\omega_0\) is the spin frequency, \(\rho\) the density, \(v_l\) and \(v_t\) are the sound speeds, and \(F\) combines the two spin–strain constants with the field direction. It asserts that a 12-state valley–spin diagonalization reproduces the repopulation coupling and gives no spin flip at zero field. It also asserts the angular factor by quadrature over numerically solved elastic waves, and the absolute rate by a golden-rule sum over the phonons of a finite box. The largest relative deviation of the box sum is 0.44%, and its field exponent is 3.996 at 60 K and 4.996 at 0.05 K. For rough parameters in the regime of phosphorus in silicon, at 1 T along [111] and 1.5 K, the output gives \(T_1\approx620\) s. Estimates of neglected effects follow; elastic anisotropy, hyperfine modulation and a poorly known Raman term are the largest.

## Verification by program

```python
"""Direct one-phonon spin relaxation of a shallow donor in a cubic crystal.
Result under test:
  1/T1 = F (muB B)^2 w0^3/(60 pi rho hbar) (1/vl^5 + 3/(2 vt^5)) coth(x/2)
  w0 = g muB B/hbar, x = hbar w0/(kB T), F = 2 P G1^2 + (1-2P) G2^2,
  P = bx^2 by^2 + by^2 bz^2 + bz^2 bx^2 for the field direction b,
  G1 = -(2/3)(g_par-g_perp) Xi_u/Delta (valley repopulation), G2 = shear constant.
For x << 1 this is proportional to B^4 T. rho: density; vl, vt: sound speeds.
Parameters are round values in the regime of phosphorus in silicon.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

hbar, kB, eV = sc.hbar, sc.k, sc.e
muB = sc.physical_constants["Bohr magneton"][0]
g_free = abs(sc.physical_constants["electron g factor"][0])

# Model parameters (SI unless the name says otherwise)
rho, vl, vt = 2330.0, 9000.0, 5400.0
Xi_eV, gap_E_eV, gap_T_eV = 9.0, 0.013, 0.012
g_par, g_perp = 1.999, 1.998
G2 = 0.4
B0, T0 = 1.0, 1.5
g = (g_par + 2 * g_perp) / 3
G1 = -(2 / 3) * (g_par - g_perp) * Xi_eV / gap_E_eV
b111 = np.ones(3) / np.sqrt(3)
b110 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
b100 = np.array([1.0, 0.0, 0.0])

spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def direction_factor(b, c1=G1, c2=G2):
    P = b[0]**2 * b[1]**2 + b[1]**2 * b[2]**2 + b[2]**2 * b[0]**2
    return 2 * P * c1**2 + (1 - 2 * P) * c2**2


def zeeman_ratio(B, T):
    return g * muB * B / (kB * T)


sound_sum = 1 / vl**5 + 1.5 / vt**5


def rate_full(B, T, b=b111):
    w0 = g * muB * B / hbar
    pre = direction_factor(b) * (muB * B)**2 * w0**3 / (60 * np.pi * rho * hbar)
    return pre * sound_sum / np.tanh(zeeman_ratio(B, T) / 2)


def rate_hot(B, T, b=b111):
    return (direction_factor(b) * g**2 * (muB * B)**4 * kB * T * sound_sum
            / (30 * np.pi * rho * hbar**4))


def flip_vector(b):
    """Matrix elements <-|S_k|+> for spin states quantized along b."""
    _, v = np.linalg.eigh(np.einsum("k,kij->ij", b, spin))
    return np.array([v[:, 0].conj() @ spin[k] @ v[:, 1] for k in range(3)])


def flip_squared(qhat, pol, b, c1, c2):
    """|<-|h.S|+>|^2 for unit strain amplitude of each plane wave."""
    s = 0.5 * (qhat[:, :, None] * pol[:, None, :] + pol[:, :, None] * qhat[:, None, :])
    D = c2 * s
    trace = np.einsum("mkk->m", s)
    for k in range(3):
        D[:, k, k] = c1 * (s[:, k, k] - trace / 3)
    return np.abs((D @ b) @ flip_vector(b))**2


# Test 1: phonon matrix element in the six-valley, two-spin donor
axis = [0, 0, 1, 1, 2, 2]
t_other = -gap_E_eV / 6
t_same = (-gap_T_eV - 4 * t_other) / 2
H_valley = np.full((6, 6), t_other)
for i in range(6):
    for j in range(6):
        if axis[i] == axis[j]:
            H_valley[i, j] = 0.0 if i == j else t_same
levels = np.linalg.eigvalsh(H_valley)
assert np.allclose(levels - levels[0], [0] + [gap_T_eV] * 3 + [gap_E_eV] * 2, atol=1e-12)


def lowest_pair_strain(B, b, strain):
    H = np.kron(H_valley, np.eye(2)).astype(complex)
    for j in range(6):
        for k in range(3):
            gk = g_par if axis[j] == k else g_perp
            H[2*j:2*j+2, 2*j:2*j+2] += muB * B / eV * gk * b[k] * spin[k]
    _, v = np.linalg.eigh(H)
    V = np.kron(np.diag([Xi_eV * strain[a] for a in axis]), np.eye(2))
    return v[:, :2].conj().T @ V @ v[:, :2]


strain_test = np.array([0.7, -0.2, 0.4])
b_test = np.array([0.48, 0.60, 0.64])
b_test /= np.linalg.norm(b_test)
valley_dev = 0.0
for B in (0.5, 1.0, 2.0):
    actual = abs(lowest_pair_strain(B, b_test, strain_test)[0, 1])
    h = G1 * (strain_test - strain_test.mean()) * b_test
    predicted = muB * B / eV * abs(h @ flip_vector(b_test))
    valley_dev = max(valley_dev, abs(actual / predicted - 1))
assert valley_dev < 2e-3      # neglected terms are of order (Zeeman/gap)^2
zero_field = lowest_pair_strain(0.0, b_test, strain_test)
assert abs(zero_field[0, 1]) < 1e-11
assert abs(zero_field[0, 0] - zero_field[1, 1]) < 1e-11
# pure repopulation cannot flip a spin when B is along a cube axis
assert abs(lowest_pair_strain(1.0, b100, strain_test)[0, 1]) < 1e-10

# Test 2: angular factor from numerically solved elastic waves
nodes, weights = np.polynomial.legendre.leggauss(32)
phi = 2 * np.pi * (np.arange(64) + 0.5) / 64
ct, ph = np.meshgrid(nodes, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
sphere = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=-1).reshape(-1, 3)
sphere_w = np.repeat(weights / 2 / 64, 64)


def elastic_average(C11, C12, C44, b, c1, c2):
    """Sum over branches of the mean of |h_perp|^2/v^5."""
    M = (C12 + C44) * sphere[:, :, None] * sphere[:, None, :]
    for k in range(3):
        M[:, k, k] += C44 + (C11 - C12 - 2 * C44) * sphere[:, k]**2
    val, vec = np.linalg.eigh(M)
    total = 0.0
    for m in range(3):
        speed = np.sqrt(val[:, m] / rho)
        total += np.sum(sphere_w * 4 * flip_squared(sphere, vec[:, :, m], b, c1, c2)
                        / speed**5)
    return total


iso = (rho * vl**2, rho * (vl**2 - 2 * vt**2), rho * vt**2)
angle_dev = 0.0
for b in (b100, b110, b111, b_test):
    for c1, c2 in ((G1, G2), (1.0, 0.0), (0.3, 1.1)):
        formula = 2 / 15 * sound_sum * direction_factor(b, c1, c2)
        dev = abs(elastic_average(*iso, b, c1, c2) - formula) / (2 / 15 * sound_sum)
        angle_dev = max(angle_dev, dev)
assert angle_dev < 1e-8

# Test 3: golden rule summed over the discrete phonons of a periodic box
n_max, shell, rel_width = 29, 16, 0.04
line = np.arange(-n_max, n_max + 1)
grid = np.stack(np.meshgrid(line, line, line, indexing="ij"), axis=-1).reshape(-1, 3)
grid = grid[np.any(grid != 0, axis=1)].astype(float)
length = np.linalg.norm(grid, axis=1)
qhat = grid / length[:, None]
box = 2 * np.pi * shell * vt * hbar / (g * muB * 1.0)
q = 2 * np.pi * length / box
tr1 = np.cross(qhat, np.array([0.3, 0.5, 0.81]))
tr1 /= np.linalg.norm(tr1, axis=1)[:, None]
tr2 = np.cross(qhat, tr1)
branches = [(vl * q, flip_squared(qhat, qhat, b111, G1, G2)),
            (vt * q, flip_squared(qhat, tr1, b111, G1, G2)
             + flip_squared(qhat, tr2, b111, G1, G2))]


def box_rates(B, T):
    w0 = g * muB * B / hbar
    width = rel_width * w0
    down = up = 0.0
    for w, flip in branches:
        near = np.abs(w - w0) < 6 * width
        wn = w[near]
        delta = np.exp(-0.5 * ((wn - w0) / width)**2) / (width * np.sqrt(2 * np.pi) * hbar)
        element = (muB * B)**2 * flip[near] * q[near]**2 * hbar / (2 * rho * box**3 * wn)
        occ = 1 / np.expm1(hbar * wn / (kB * T))
        down += 2 * np.pi / hbar * np.sum(element * (occ + 1) * delta)
        up += 2 * np.pi / hbar * np.sum(element * occ * delta)
    return down, up


box_dev = 0.0
for B, T in ((0.75, 1.5), (1.0, 1.5), (1.5, 1.5), (1.0, 60.0), (1.0, 0.05)):
    box_dev = max(box_dev, abs(sum(box_rates(B, T)) / rate_full(B, T) - 1))
assert box_dev < 0.015        # finite line width and finite box


def box_field_exponent(T):
    return np.log(sum(box_rates(1.5, T)) / sum(box_rates(0.75, T))) / np.log(2)


exp_hot, exp_cold = box_field_exponent(60.0), box_field_exponent(0.05)
exp_temp = np.log(sum(box_rates(1.0, 60.0)) / sum(box_rates(1.0, 30.0))) / np.log(2)
assert abs(exp_hot - 4) < 0.04 and abs(exp_cold - 5) < 0.04
assert abs(exp_temp - 1) < 0.01
down, up = box_rates(B0, T0)
x0 = zeeman_ratio(B0, T0)
assert abs(up / down / np.exp(-x0) - 1) < 0.01
decay = -np.linalg.eigvals(np.array([[-down, up], [down, -up]])).real.min()
assert abs(decay / (down + up) - 1) < 1e-10

# Test 4: local exponents and first correction to the hot limit
step = 1e-4
for B, T in ((1.0, 1.5), (3.0, 1.5), (0.3, 2.0)):
    x = zeeman_ratio(B, T)
    slope_B = np.log(rate_full(B*(1+step), T) / rate_full(B*(1-step), T)) \
        / np.log((1+step) / (1-step))
    slope_T = np.log(rate_full(B, T*(1+step)) / rate_full(B, T*(1-step))) \
        / np.log((1+step) / (1-step))
    assert abs(slope_B - (5 - x / np.sinh(x))) < 1e-6
    assert abs(slope_T - x / np.sinh(x)) < 1e-6
x_small = zeeman_ratio(0.3, 2.0)
excess = rate_full(0.3, 2.0) / rate_hot(0.3, 2.0) - 1
assert abs(excess / (x_small**2 / 12) - 1) < 0.01

# Sizes of neglected effects at the example's field and temperature
direct = rate_full(B0, T0)
w0 = g * muB * B0 / hbar
C_si = (166e9, 64e9, 80e9)
aniso = elastic_average(*C_si, b111, G1, G2) / (2/15 * sound_sum * direction_factor(b111))
radius = 2e-9
qa = w0 / vt * radius
form_loss = 1 - (1 + (qa / 2)**2)**(-4)
hf_Hz, hf_strain = 0.12e9, 25.0   # hyperfine constant; its relative change per dilatation
hf_ratio = (0.5 * (sc.h * hf_Hz * hf_strain / (muB * B0))**2 / vl**5
            / (2 / 15 * sound_sum * direction_factor(b111)))
rotation_ratio = (g - g_free)**2 / direction_factor(b111)
orbach_max = gap_T_eV * eV / hbar * np.exp(-gap_T_eV * eV / (kB * T0))
strain_density = hbar / (4 * np.pi**2 * rho) * (2 / 3) * (2 / 15) * sound_sum


def raman_rate(amplitude_J, power, T):
    """Order of magnitude; amplitude grows as (hbar w/kT)^power."""
    integral = quad(lambda y: y**(6 + 2*power) / (4 * np.sinh(y/2)**2), 1e-6, 80)[0]
    return (4 * np.pi / hbar**2 * amplitude_J**2 * strain_density**2
            * (kB * T / hbar)**7 * integral)


raman7 = raman_rate(muB * B0 * (g_par - g_perp) * (Xi_eV / gap_E_eV)**2, 0, T0)
so_eV, shear_eV = 3e-5, Xi_eV     # spin-orbit energy; deliberately large shear coupling
amp9 = Xi_eV * shear_eV / gap_E_eV * so_eV / gap_E_eV * kB * T0 / gap_E_eV
raman9 = raman_rate(amp9, 1, T0)  # eV*eV/eV * (eV/eV) * (J/eV) = J
shear_tenth = shear_eV * np.sqrt(0.1 * direct / raman9)

print("INPUTS (round model values)")
print(f"density {rho/1000:.2f} g/cm3; sound speeds l, t: {vl/1e3:.1f}, {vt/1e3:.1f} km/s")
print(f"deformation potential Xi_u = {Xi_eV:.1f} eV")
print(f"singlet-doublet, singlet-triplet gaps: {gap_E_eV*1e3:.1f}, {gap_T_eV*1e3:.1f} meV")
print(f"g parallel, g perpendicular, mean g: {g_par:.4f}, {g_perp:.4f}, {g:.4f}")
print(f"shear constant G2 = {G2:.2f}; B = {B0:.1f} T along [111]; T = {T0:.1f} K")
print("INTERMEDIATE VALUES")
print(f"G1 = {G1:.4f}; F[111] = {direction_factor(b111):.4f}")
print(f"Zeeman energy = {g*muB*B0/eV*1e3:.4f} meV; kT = {kB*T0/eV*1e3:.4f} meV")
print(f"x = {x0:.4f}; coth(x/2) = {1/np.tanh(x0/2):.4f}; phonon occupation = {1/np.expm1(x0):.4f}")
print(f"phonon frequency = {w0/2/np.pi/1e9:.2f} GHz; angular frequency = {w0:.4e} 1/s")
print(f"transverse phonon wavelength = {2*np.pi*vt/w0*1e9:.1f} nm")
print(f"sound sum 1/vl^5+3/(2vt^5) = {sound_sum:.4e} s5/m5")
print(f"transverse share of the rate = {100*1.5/vt**5/sound_sum:.1f} %")
print("RESULTS")
print(f"full direct rate = {direct:.4e} 1/s; T1 = {1/direct:.1f} s = {1/direct/60:.2f} min")
print(f"B^4 T law = {rate_hot(B0,T0):.4e} 1/s; full/law = {direct/rate_hot(B0,T0):.4f}")
print(f"1 + x^2/12 = {1+x0**2/12:.4f}")
print(f"local exponents: field {5-x0/np.sinh(x0):.3f}, temperature {x0/np.sinh(x0):.3f}")
for name, b in (("[100]", b100), ("[110]", b110), ("[111]", b111)):
    print(f"B along {name}: F = {direction_factor(b):.4f}, rate = {rate_full(B0,T0,b):.4e} 1/s")
print("FIELD SERIES at 1.5 K, [111]: B (T), x, full rate, B^4 T law (1/s), field exponent")
for B in (0.25, 0.5, 1.0, 2.0, 4.0, 8.0):
    x = zeeman_ratio(B, T0)
    print(f"{B:.2f}  {x:.3f}  {rate_full(B,T0):.3e}  {rate_hot(B,T0):.3e}  {5-x/np.sinh(x):.3f}")
print("TESTS")
print(f"valley-spin diagonalization, largest relative deviation = {valley_dev:.1e}")
print(f"angular quadrature, largest scaled deviation = {angle_dev:.1e}")
print(f"phonon-box sum, largest relative deviation = {box_dev:.1e}")
print(f"box field exponent: at 60 K {exp_hot:.3f}, at 0.05 K {exp_cold:.3f}")
print(f"box temperature exponent between 30 and 60 K = {exp_temp:.4f}")
print(f"box sum at 1 T, 1.5 K: down {down:.4e}, up {up:.4e} 1/s")
print("NEGLECTED EFFECTS at 1 T, 1.5 K (rough inputs)")
print(f"elastic constants C11, C12, C44 = {C_si[0]/1e9:.0f}, {C_si[1]/1e9:.0f}, {C_si[2]/1e9:.0f} GPa")
print(f"rate with anisotropic elasticity / isotropic rate = {aniso:.3f}")
print(f"donor radius {radius*1e9:.1f} nm: q*radius = {qa:.4f}, rate loss = {100*form_loss:.2f} %")
print(f"hyperfine inputs: {hf_Hz/1e6:.0f} MHz, relative change per dilatation {hf_strain:.0f}")
print(f"hyperfine-modulation rate / direct rate = {hf_ratio:.3f}")
print(f"lattice-rotation rate / direct rate, order = {rotation_ratio:.1e}")
print(f"Orbach ceiling = {orbach_max:.1e} 1/s")
print(f"Raman by second-order repopulation (T^7), order = {raman7:.1e} 1/s")
print(f"Raman by spin-orbit (T^9): spin-orbit {so_eV*1e3:.2f} meV, shear coupling {shear_eV:.1f} eV")
print(f"  order = {raman9:.1e} 1/s; ratio to direct = {raman9/direct:.2f}")
print(f"  shear coupling at which this order-of-magnitude, long-wave estimate is a tenth of the direct rate = {shear_tenth:.1f} eV")
print("OK")
```

It prints:

```
INPUTS (round model values)
density 2.33 g/cm3; sound speeds l, t: 9.0, 5.4 km/s
deformation potential Xi_u = 9.0 eV
singlet-doublet, singlet-triplet gaps: 13.0, 12.0 meV
g parallel, g perpendicular, mean g: 1.9990, 1.9980, 1.9983
shear constant G2 = 0.40; B = 1.0 T along [111]; T = 1.5 K
INTERMEDIATE VALUES
G1 = -0.4615; F[111] = 0.1953
Zeeman energy = 0.1157 meV; kT = 0.1293 meV
x = 0.8949; coth(x/2) = 2.3821; phonon occupation = 0.6911
phonon frequency = 27.97 GHz; angular frequency = 1.7574e+11 1/s
transverse phonon wavelength = 193.1 nm
sound sum 1/vl^5+3/(2vt^5) = 3.4362e-19 s5/m5
transverse share of the rate = 95.1 %
RESULTS
full direct rate = 1.6115e-03 1/s; T1 = 620.5 s = 10.34 min
B^4 T law = 1.5119e-03 1/s; full/law = 1.0659
1 + x^2/12 = 1.0667
local exponents: field 4.122, temperature 0.878
B along [100]: F = 0.1600, rate = 1.3199e-03 1/s
B along [110]: F = 0.1865, rate = 1.5386e-03 1/s
B along [111]: F = 0.1953, rate = 1.6115e-03 1/s
FIELD SERIES at 1.5 K, [111]: B (T), x, full rate, B^4 T law (1/s), field exponent
0.25  0.224  5.930e-06  5.906e-06  4.008
0.50  0.447  9.607e-05  9.449e-05  4.033
1.00  0.895  1.611e-03  1.512e-03  4.122
2.00  1.790  3.033e-02  2.419e-02  4.385
4.00  3.579  7.325e-01  3.870e-01  4.800
8.00  7.159  2.220e+01  6.193e+00  4.989
TESTS
valley-spin diagonalization, largest relative deviation = 3.2e-04
angular quadrature, largest scaled deviation = 9.2e-16
phonon-box sum, largest relative deviation = 4.4e-03
box field exponent: at 60 K 3.996, at 0.05 K 4.996
box temperature exponent between 30 and 60 K = 0.9998
box sum at 1 T, 1.5 K: down 1.1469e-03, up 4.6739e-04 1/s
NEGLECTED EFFECTS at 1 T, 1.5 K (rough inputs)
elastic constants C11, C12, C44 = 166, 64, 80 GPa
rate with anisotropic elasticity / isotropic rate = 1.328
donor radius 2.0 nm: q*radius = 0.0651, rate loss = 0.42 %
hyperfine inputs: 120 MHz, relative change per dilatation 25
hyperfine-modulation rate / direct rate = 0.043
lattice-rotation rate / direct rate, order = 8.1e-05
Orbach ceiling = 8.8e-28 1/s
Raman by second-order repopulation (T^7), order = 2.3e-07 1/s
Raman by spin-orbit (T^9): spin-orbit 0.03 meV, shear coupling 9.0 eV
  order = 3.3e-04 1/s; ratio to direct = 0.21
  shear coupling at which this order-of-magnitude, long-wave estimate is a tenth of the direct rate = 6.3 eV
OK
```
